\section*{Etched depth and probed depth in electrochemical capacitance profiling of GaAs}

\section*{Question}

An electrochemical profiler dissolves a semiconductor in steps through a sealed well of area $A$. After each step it measures the capacitance $C$ of the depletion layer under the new surface. The sample here is n-type GaAs, which is illuminated during etching to supply holes and kept in the dark during the capacitance measurement. The charge $Q$ is the magnitude of the anodic charge counted in the outer circuit.

Data, with rough typical values for the material and the instrument: cubic lattice constant $a=5.653$ \AA; mass density $\rho=5.32$ g/cm$^3$; molar mass $M=144.645$ g/mol; relative permittivity 12.9; band gap $E_g=1.42$ eV; conduction-band mass 0.067 electron masses; donor density $N=10^{17}$ cm$^{-3}$; $A=0.10$ cm$^2$; etching current density $j=1.00$ mA/cm$^2$; temperature $T=300$ K; total band bending during the capacitance measurement $\psi=2.0$ V. The elementary charge is $e=1.602177\times10^{-19}$ C and the Faraday constant is $F=96485.33$ C/mol.

\section*{Part (a): the charge number}

\emph{Gallium dissolves as Ga(III). Find the number $z$ of charges per formula unit when arsenic leaves as HAsO$_2$ in acid, as AsO$_2^-$ in alkali, and as H$_3$AsO$_4$ in acid.}

\textbf{Answer.} Let h$^+$ stand for one electron withdrawn through the outer circuit. For the first case write
\begin{equation*}
\mathrm{GaAs}+p\,\mathrm{H_2O}+z\,\mathrm{h^+}\rightarrow \mathrm{Ga^{3+}}+\mathrm{HAsO_2}+q\,\mathrm{H^+}.
\end{equation*}
Oxygen requires $p=2$. Hydrogen requires $2p=1+q$, so $q=3$. Charge requires $z=3+q=6$.

In alkali,
\begin{equation*}
\mathrm{GaAs}+p\,\mathrm{OH^-}+z\,\mathrm{h^+}\rightarrow \mathrm{Ga(OH)_4^-}+\mathrm{AsO_2^-}+w\,\mathrm{H_2O}.
\end{equation*}
Oxygen gives $p=6+w$ and hydrogen gives $p=4+2w$, hence $w=2$ and $p=8$. The charge balance $z-8=-2$ again gives $z=6$.

With H$_3$AsO$_4$ as the product in acid, oxygen gives $p=4$, hydrogen gives $8=3+q$, so $q=5$, and charge gives $z=3+5=8$. Arsenic is then As(V) instead of As(III), which costs two more electrons.

The count does not depend on how a bond breaks. An electron may leave by capture of a hole from the valence band, or by injection into the conduction band; in both cases it passes through the outer circuit.

\section*{Part (b): depth per unit charge}

\emph{Assume that all the charge serves dissolution and that $z=6$. Show that 1 C/cm$^2$ removes approximately 0.47 $\mu$m. Obtain the result from the lattice constant and again from the mass density.}

\textbf{Answer.} The charge $Q$ removes $Q/(ze)$ formula units. The cubic cell of the zinc-blende lattice, of volume $a^3$, holds four Ga and four As atoms, so one formula unit occupies $v=a^3/4=45.16$ \AA$^3$. If $d$ is the mean removed depth, the removed volume is
\begin{equation}
Ad=\frac{Q}{ze}\,v
\qquad\Longrightarrow\qquad
d=\frac{Q}{A}\,\frac{a^3}{4ze}.
\label{eq:depth}
\end{equation}
For $Q/A=1$ C/cm$^2$,
\begin{equation*}
d=\frac{45.16\times10^{-24}\ \mathrm{cm^3}\times 1\ \mathrm{C/cm^2}}{6\times1.602177\times10^{-19}\ \mathrm{C}}
=4.698\times10^{-5}\ \mathrm{cm}\approx0.47\ \mu\mathrm{m}.
\end{equation*}

For the second route, one mole has the volume $M/\rho=N_{\mathrm A}v$, where $N_{\mathrm A}$ is the Avogadro constant. Since $F=N_{\mathrm A}e$,
\begin{equation*}
\frac{v}{ze}=\frac{M}{zN_{\mathrm A}e\rho}=\frac{M}{zF\rho}
=\frac{144.645}{6\times96485.33\times5.32}\ \frac{\mathrm{cm^3}}{\mathrm C}
=4.697\times10^{-5}\ \frac{\mathrm{cm^3}}{\mathrm C}.
\end{equation*}
This again gives 0.47 $\mu$m. The surface orientation does not enter, because the volume per formula unit is a bulk property.

The number depends on the chemistry. If all the arsenic left as As(V), equation~\eqref{eq:depth} with $z=8$ would give 0.35 $\mu$m, a quarter less for the same charge.

\section*{Part (c): rate and step size}

\emph{Find the etch rate, the time needed to pass 1 C/cm$^2$, and the charge and time for a step of 20 nm.}

\textbf{Answer.} At constant current density $Q/A=jt$, so the rate is $jv/(ze)$. Since 1 C/cm$^2$ removes 469.8 nm, $10^{-3}$ A/cm$^2$ removes 0.470 nm/s. The time for 1 C/cm$^2$ is $1/10^{-3}=1000$ s, during which 0.10 C passes through the well. A step of 20 nm needs
\begin{equation*}
Q_{\rm step}=0.10\ \mathrm{cm^2}\times\frac{20}{469.8}\ \frac{\mathrm C}{\mathrm{cm^2}}=4.26\ \mathrm{mC},
\qquad
t_{\rm step}=\frac{4.26\ \mathrm{mC}}{0.10\ \mathrm{mA}}=42.6\ \mathrm{s}.
\end{equation*}

\section*{Part (d): the depth that the capacitance probes}

\emph{The capacitance reports on the edge of the depletion layer, at a distance $W=\varepsilon A/C$ below the etched surface. Derive $W$ for uniform doping, including the mobile electrons, and find the probed depth after 1 C/cm$^2$.}

\textbf{Answer.} Let $x$ run from the surface into the crystal, and let $\varepsilon$ be the permittivity. The donors are taken as fully ionized, holes are neglected in the dark, and the electrons obey Boltzmann statistics. Neglecting holes is a condition on the measurement: in equilibrium, a bending above about 1.3 V would collect holes at this surface, and the depletion width would level off near 140 nm. The model assumes that the few holes generated in the dark are consumed at the electrolyte contact, or that the measurement ends before they accumulate. The potential $\phi$ is zero in the bulk and $-\psi$ at the surface. With $V_T=k_{\mathrm B}T/e$ and $u=-\phi/V_T$, the electron density is $Ne^{-u}$. Poisson's equation $\phi''=-(e/\varepsilon)(N-Ne^{-u})$ becomes
\begin{equation*}
u''=\frac{1-e^{-u}}{L^2},\qquad L=\sqrt{\frac{\varepsilon V_T}{eN}},
\end{equation*}
where $L$ is the Debye length. Multiply by $u'$ and integrate from the bulk, where $u=u'=0$:
\begin{equation*}
\tfrac12(u')^2=\frac{u-1+e^{-u}}{L^2}.
\end{equation*}
At the surface $u=u_s=\psi/V_T$. By Gauss's law the charge per area in the semiconductor is $\varepsilon V_T|u'(0)|$. Its derivative with respect to $\psi=V_Tu_s$ is the capacitance per area:
\begin{equation}
\frac CA=\varepsilon\frac{d|u'(0)|}{du_s}
=\frac{\varepsilon}{L}\,\frac{1-e^{-u_s}}{\sqrt{2(u_s-1+e^{-u_s})}}.
\label{eq:cap}
\end{equation}
For $u_s\gg1$ the exponentials drop out, and
\begin{equation}
W=\frac{\varepsilon A}{C}=L\sqrt{2(u_s-1)}
=\sqrt{\frac{2\varepsilon(\psi-V_T)}{eN}}.
\label{eq:width}
\end{equation}

Here $V_T=25.85$ mV and $L=13.58$ nm, so $u_s=2.0/0.02585=77.4$ and
\begin{equation*}
W=13.58\ \mathrm{nm}\times\sqrt{2\times76.4}\approx168\ \mathrm{nm},
\end{equation*}
which corresponds to $C=6.81$ nF. The probed depth is $d+W=470+168=638$ nm. Before any etching the instrument already looks 168 nm deep, so at this bias the material well above that depth is not profiled.

In the opposite limit, $u_s\to0$, the numerator of \eqref{eq:cap} tends to $u_s$ and the square root also tends to $u_s$. Then $C\to\varepsilon A/L$: the apparent width does not vanish but tends to $L$. Near the bulk, where $u\ll1$, Poisson's equation reduces to $u''=u/L^2$, whose decaying solution is $e^{-x/L}$. The depletion edge is therefore not sharp. Integrating the first integral above shows that the electron density rises from 10\% to 90\% of $N$ over about $3.4L$, or 47 nm, which is more than two etching steps of 20 nm.

\section*{Part (e): errors of the depth scale}

\emph{Estimate how the following assumed disturbances, taken one at a time with the counted charge fixed at 0.10 C, change the removed depth: 5\% of the arsenic leaves as As(V); 2\% of the current does not dissolve GaAs; the true well diameter is 1\% larger than the nominal one; the current density varies by $\pm5\%$ across the well; GaAs also dissolves without current at 0.10 nm/min.}

\textbf{Answer.} Changes are relative to the nominal 470 nm.

\begin{itemize}
\item With an As(V) share of 0.05, $z=6+2\times0.05=6.1$. The depth changes by the factor $6/6.1$, that is by $-1.6\%$.
\item A parasitic current share of 2\% lowers the depth by 2.0\%.
\item The true area is larger by the factor $1.01^2$, so the depth changes by $1/1.01^2-1=-2.0\%$, or $-9$ nm. For a given measured $C$, however, $W=\varepsilon A/C$ is 2.0\% larger, or $+3$ nm. The two errors partly cancel in $d+W$.
\item The local depth follows the local current density, so the floor of the well spreads by $\pm23.5$ nm about the mean. This is more than one 20 nm step, and it grows in proportion to the depth.
\item Currentless dissolution adds $0.10\times1000/60=1.7$ nm.
\end{itemize}

The first three act in the same direction. Together they multiply the depth by $0.984\times0.980\times0.980=0.945$, which leaves about 444 nm.

\section*{Part (f): validity of the depletion model}

\emph{Examine the peak field, band-to-band tunnelling, electron degeneracy, a series resistance of 100 $\Omega$ at a measuring frequency of 3.0 kHz, and a warming of the crystal by 10 K.}

\textbf{Answer.} The field is largest at the surface, where, from part (d),
\begin{equation*}
\mathcal E=V_T|u'(0)|=\frac{V_T}{L}\sqrt{2(u_s-1)}=\frac{V_TW}{L^2}=\frac{eNW}{\varepsilon}=0.235\ \mathrm{MV/cm}.
\end{equation*}
The avalanche breakdown field depends on the doping; rough estimates for a one-sided GaAs junction at $10^{17}$ cm$^{-3}$ give 0.6 to 0.7 MV/cm, so the peak field is somewhat more than a third of it.

For tunnelling, take equal electron and light-hole masses $m$ and measure the energy $\eta$ from midgap. A two-band model gives the decay constant $\kappa=\sqrt{2m(E_g^2/4-\eta^2)/E_g}\,/\hbar$. In a uniform field $d\eta=e\mathcal E\,dx$, and the integral of $\sqrt{E_g^2/4-\eta^2}$ across the gap is the area of a half disc of radius $E_g/2$, namely $\pi E_g^2/8$. The exponent is
\begin{equation*}
2\int\kappa\,dx=\frac{2}{\hbar e\mathcal E}\sqrt{\frac{2m}{E_g}}\,\frac{\pi E_g^2}{8}
=\frac{\pi\sqrt{2m}\,E_g^{3/2}}{4\hbar e\mathcal E}\approx75.
\end{equation*}
This uses the peak field along the whole path and is therefore a lower bound. In the depletion layer the field falls to about half its peak value over the tunnelling path of about 80 nm, and the same integral with the actual profile gives about 97. Either value makes this channel negligible. Leakage through surface states is not covered by the estimate.

The donor density is 0.230 of the effective density of states of the conduction band, which is taken as parabolic and isotropic. In equilibrium the electron pressure $P$ obeys $dP=en\,d\phi$, with $n$ the electron density. The first integral then contains $P/(eN)$ in the bulk where \eqref{eq:width} has $V_T$. Numerical evaluation of the Fermi--Dirac integrals gives $P=1.04\,Nk_{\mathrm B}T$. Replacing $V_T$ by $1.04\,V_T$ in $\psi-V_T$ changes $W$ by $-0.03\%$. A band nonparabolicity of 0.64 eV$^{-1}$ would shift this to $-0.02\%$.

A resistance $R$ in series gives the admittance
\begin{equation*}
Y=\frac{i\omega C}{1+i\omega RC}=\frac{i\omega C+\omega^2RC^2}{1+(\omega RC)^2},
\end{equation*}
so the capacitance read from its imaginary part is $C/[1+(\omega RC)^2]$. With $\omega RC=2\pi\times3000\times100\times6.81\times10^{-9}=0.0128$, the reading is low by 0.016\%. This assumes no leakage. A conductance $G$ in parallel with $C$ turns the denominator into $(1+RG)^2+(\omega RC)^2$, and $G=10^{-5}$ S already lowers the reading by 0.2\%. Since $C^2$ scales with $N$ at fixed bending, the error without leakage reaches about 1.6\% at a hundredfold doping.

Warming by 10 K, with a linear expansion coefficient of $5.7\times10^{-6}$ K$^{-1}$, enlarges $v$ by $3\times5.7\times10^{-5}$, or 0.017\%. At fixed area and charge the removed depth grows by the same fraction.

With the disturbances assumed here, errors in the area, in the uniformity and efficiency of the current, and in the charge number change the removed depth by some per cent. Degeneracy changes $W$, series resistance changes the measured $C$, and warming changes $d$, each by only hundredths of a per cent. These sizes hold for this doping and without leakage. Surface roughness and the capacitance of the electrolyte side are left out. The latter lies in series with the 0.068 $\mu$F/cm$^2$ of the depletion layer, and an assumed value between 5 and 20 $\mu$F/cm$^2$ would lower the measured $C$ by 1.3 to 0.3\%, more than the three small corrections just named. The mean crater depth, measured directly after the run and averaged over the floor of the well, tests the combination $\gamma/(zA)$, where $\gamma$ is the share of the current that dissolves GaAs, provided that currentless dissolution is negligible. If this combination stays constant during the run, the measured depth can be used to rescale $d$ at every step.
